# Drain current with local vertical-field mobility degradation

## Statement

For a pMOS transistor let $V_{GT}=V_{SG}-|V_T|$, let $V(y)$ be the voltage drop from the source to channel position $y$, and count the drain current $I_D$ positive from source to drain. All voltages are then positive. The premises are:

- steady drift current in a gradual channel of width $W$ and length $L$;
- hole charge per area $C_{ox}u$, with local overdrive $u=V_{GT}-V(y)$ and constant $|V_T|$;
- local mobility $\mu=\mu_0/(1+\theta u)$ with constant $\theta>0$;
- $0<V_{SD}\le V_{GT}$.

With $\beta=(W/L)\mu_0C_{ox}$,

$$I_D=\beta\left[\frac{V_{SD}}{\theta}-\frac{1}{\theta^2}\ln\frac{1+\theta V_{GT}}{1+\theta(V_{GT}-V_{SD})}\right].$$

**One-element model.** A single uniform resistor of length $L$ carries this same current if its overdrive is

$$u^*=\frac{1}{\theta}\left(\frac{1}{\bar r}-1\right),\qquad \bar r=\frac{1}{\theta V_{SD}}\ln\frac{1+\theta V_{GT}}{1+\theta(V_{GT}-V_{SD})}.$$

**Small $V_{SD}$.** With $u_m=V_{GT}-V_{SD}/2$, the current reduces to the square law with the mobility taken at $u_m$:

$$I_m=\frac{\beta}{1+\theta u_m}\left(V_{GT}V_{SD}-\frac{V_{SD}^2}{2}\right).$$

## Numbers

A model analog pMOS has $\theta$ = 0.15 V⁻¹ and $V_{SG}$ = 5 V, with assumed $|V_T|$ = 0.9 V and assumed $\beta$ = 0.4 mA/V². Hence $V_{GT}$ = 4.10 V. The column "Integral" is the numerical integral of the local current law over the channel voltage.

| $V_{SD}$ (V) | $u^*$ (V) | One element (mA) | Integral (mA) | $I_m$ (mA) |
|---|---|---|---|---|
| 0.5 | 3.8480 | 0.4880 | 0.4880 | 0.4881 |
| 2 | 3.0658 | 1.6800 | 1.6800 | 1.6928 |
| 4 | 1.9457 | 2.4098 | 2.4098 | 2.5551 |

The one-element current agrees with the integral in each row. In the last row $I_m$ exceeds it by 6.03 %.

## Proof

**General current.** The local drift law is $I_D=W\mu C_{ox}u\,dV/dy$. Since $I_D$ does not depend on $y$, integration from source to drain gives

$$I_D=\beta\int_0^{V_{SD}}\frac{u}{1+\theta u}\,dV,\qquad u=V_{GT}-V.$$

Split the integrand as

$$\frac{u}{1+\theta u}=\frac{1}{\theta}\left(1-\frac{1}{1+\theta u}\right).$$

Because $dV=-du$, the second term integrates to the logarithm in the statement.

**One element.** The split integrand is linear in $r=1/(1+\theta u)$. Its average over the channel voltage therefore needs just the average of $r$, which is $\bar r$:

$$I_D=\beta V_{SD}\,\frac{1-\bar r}{\theta}.$$

A uniform resistor with overdrive $u^*$ carries $\beta V_{SD}u^*/(1+\theta u^*)$. Setting $1/(1+\theta u^*)=\bar r$ makes the two currents equal and gives the stated $u^*$.

**Small $V_{SD}$.** Put $z_m=1+\theta u_m$ and $x=\theta V_{SD}/(2z_m)$. The logarithm is $\ln[(1+x)/(1-x)]=2\,\mathrm{artanh}\,x$, where $0<x<1$. The series $\mathrm{artanh}\,x=x+x^3/3+\dots$ gives

$$I_D=I_m-\beta\frac{\theta V_{SD}^3}{12z_m^3}-\dots$$

The first term is $I_m=\beta V_{SD}u_m/z_m$, which is the stated square law. At fixed $V_{GT}>0$ the correction divided by $I_m$ vanishes as $V_{SD}^2$. All terms of the artanh series are positive, so $I_D<I_m$. Since $u/(1+\theta u)$ increases with $u$, it follows that $u^*<u_m$. $\blacksquare$